# Choosing the k Mesh for Counting Ballistic Channels in a Chain: test program

```python
"""
Ballistic channels of a periodic chain, counted from band crossings.

Result under test: for the band
    E(k) = -2 t1 cos k - 2 t2 cos 2k      (k = phase per site)
the number M(E) of crossings with dE/dk > 0 equals the transmission of the
perfect chain. M = 2 occurs only if |t2| > |t1|/4, in the window between
    2 sgn(t2)|t1| - 2 t2   and   2 t2 + t1^2/(4 t2).
Symbols: hops = (t1, t2, ...) in eV, matrix element to neighbour n is -t_n;
kT = thermal energy in eV; mu = chemical potential in eV;
U = energy shift of a single defect site in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

E_CHARGE, H_PLANCK, HBAR = const.e, const.h, const.hbar
G_QUANTUM = 2 * E_CHARGE**2 / H_PLANCK
KB_EV = const.k / const.e


def band(k, hops):
    n = np.arange(1, len(hops) + 1)
    return -2 * np.real(np.exp(1j * np.multiply.outer(k, n)) @ np.asarray(hops))


def slope(k, hops):
    """dE/dk in eV per radian."""
    n = np.arange(1, len(hops) + 1)
    return 2 * np.imag(np.exp(1j * np.multiply.outer(k, n)) @ (n * np.asarray(hops)))


def k_mesh(mesh):
    return -np.pi + 2 * np.pi * np.arange(mesh) / mesh


def count_channels(energy, hops, mesh=2000):
    """Number of upward crossings of the band through each energy."""
    below = band(k_mesh(mesh), hops) < np.asarray(energy)[..., None]
    return np.sum(below & ~np.roll(below, -1, axis=-1), axis=-1)


def right_movers(energy, hops, mesh=2000):
    """Refined k values of the upward crossings."""
    k = k_mesh(mesh)
    below = band(k, hops) < energy
    cells = np.flatnonzero(below & ~np.roll(below, -1))
    step = 2 * np.pi / mesh
    return np.array([brentq(lambda q: band(q, hops) - energy, k[i], k[i] + step,
                            xtol=1e-13) for i in cells])


def window(t1, t2):
    """Closed-form edges of the two-channel window, or None."""
    if abs(t2) <= abs(t1) / 4:
        return None
    return tuple(sorted((2 * np.sign(t2) * abs(t1) - 2 * t2,
                         2 * t2 + t1**2 / (4 * t2))))


def surface_green(z, h0, tau):
    """Surface Green function of a half-infinite lead, by decimation."""
    one = np.eye(2)
    surf, bulk = h0.astype(complex), h0.astype(complex)
    a, b = tau.astype(complex), tau.conj().T.astype(complex)
    for _ in range(45):
        g = np.linalg.inv(z * one - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        surf, bulk = surf + agb, bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
        if max(abs(a).max(), abs(b).max()) < 1e-15:
            break
    return np.linalg.inv(z * one - surf)


def transmission(energy, t1, t2, U=0.0):
    """Green-function transmission through one two-site layer of the chain."""
    z = energy + 1e-7j
    h0 = np.array([[0.0, -t1], [-t1, 0.0]])
    tau = np.array([[-t2, 0.0], [-t1, -t2]])
    sig_r = tau @ surface_green(z, h0, tau) @ tau.T
    sig_l = tau.T @ surface_green(z, h0, tau.T) @ tau
    g = np.linalg.inv(z * np.eye(2) - h0 - np.diag([U, 0.0]) - sig_l - sig_r)
    gam_l = 1j * (sig_l - sig_l.conj().T)
    gam_r = 1j * (sig_r - sig_r.conj().T)
    return np.trace(gam_l @ g @ gam_r @ g.conj().T).real


def current_from_states(mu_left, mu_right, kT, hops, mesh=200000):
    """Current in A: sum of charge times velocity over occupied k states."""
    k = k_mesh(mesh)
    v = slope(k, hops)
    mu = np.where(v > 0, mu_left, mu_right)
    occupied = expit((mu - band(k, hops)) / kT)
    integral = np.sum(v * occupied) * 2 * np.pi / mesh
    return 2 * E_CHARGE * integral * E_CHARGE / (2 * np.pi * HBAR)


def thresholds(t1, t2):
    """Energies where M changes, with the change (t1 > 0, t2 > t1/4)."""
    low, high = window(t1, t2)
    return ((-2 * t1 - 2 * t2, 1), (low, 1), (high, -2))


def current_from_count(mu_left, mu_right, kT, t1, t2):
    total = sum(w * kT * (np.logaddexp(0, (mu_left - x) / kT)
                          - np.logaddexp(0, (mu_right - x) / kT))
                for x, w in thresholds(t1, t2))
    return G_QUANTUM * total


def thermal_ratio(mu, kT, t1, t2):
    """Linear conductance in units of 2e^2/h."""
    return sum(w * expit((mu - x) / kT) for x, w in thresholds(t1, t2))


# ---- dispersion and slope against a finite ring and finite differences
t1, t2 = 1.0, 0.5
hops = np.array([t1, t2])
sites = 60
ring = np.zeros((sites, sites))
for i in range(sites):
    for n, t in ((1, t1), (2, t2)):
        j = (i + n) % sites
        ring[i, j] -= t
        ring[j, i] -= t
ring_error = np.max(abs(np.linalg.eigvalsh(ring) - np.sort(band(k_mesh(sites), hops))))
assert ring_error < 1e-10
k_test = np.linspace(-3, 3, 17)
difference = (band(k_test + 1e-5, hops) - band(k_test - 1e-5, hops)) / 2e-5
assert np.max(abs(difference - slope(k_test, hops))) < 1e-7

# ---- mesh count against polynomial roots, random complex hoppings
rng = np.random.default_rng(7)
largest_random = 0
for _ in range(200):
    h3 = rng.normal(size=3) + 1j * rng.normal(size=3)
    energy = rng.uniform(-2, 2)
    coeff = np.concatenate((h3[::-1], [energy], h3.conj()))
    roots = np.roots(coeff)
    k_real = np.angle(roots[abs(abs(roots) - 1) < 1e-6])
    expected = int(np.sum(slope(k_real, h3) > 0))
    assert count_channels(energy, h3, 4000) == expected
    largest_random = max(largest_random, expected)
assert largest_random >= 2

# ---- window edges from an energy scan, both signs of the hoppings
scan = np.linspace(-4.5, 4.5, 3001) + 3.1e-4
scan_step = scan[1] - scan[0]
table = []
for a1, a2 in ((1, .2), (1, .25), (1, .3), (1, .5), (1, 1.), (1, -.5), (-1, .5)):
    counts = count_channels(scan, [a1, a2], 1000)
    two = scan[counts == 2]
    edges = window(a1, a2)
    if edges is None:
        assert two.size == 0 and counts.max() == 1
        table.append((a1, a2, 0.0, 0.0))
        continue
    assert counts.max() == 2
    assert abs(two[0] - edges[0]) < 1.1 * scan_step
    assert abs(two[-1] - edges[1]) < 1.1 * scan_step
    assert two.size == round((two[-1] - two[0]) / scan_step) + 1
    width = (4 * abs(a2) - abs(a1))**2 / (4 * abs(a2))
    assert abs(two.size * scan_step - width) < 2.2 * scan_step
    table.append((a1, a2, two.size * scan_step, width))

# ---- Green-function transmission against the count
worst_transmission = 0.0
for a1, a2 in ((1, .2), (1, .5), (1, 1.), (1, -.5), (-1, .5)):
    for energy in (-3.3, -2.07, -1.2, -0.13, 0.7, 1.1, 1.25, 1.45, 1.63):
        gap = abs(transmission(energy, a1, a2) - count_channels(energy, [a1, a2]))
        worst_transmission = max(worst_transmission, gap)
assert worst_transmission < 1e-4

# ---- coarse mesh: miscounts exist, but only within the proved distance
low, high = window(t1, t2)
bottom = -2 * t1 - 2 * t2
curvature_max = 2 * t1 + 8 * t2
fine = np.linspace(-3.05, 1.55, 20001) + 1.7e-5
true_count = (fine > bottom) * 1 + (fine > low) * 1 - 2 * (fine > high)
wrong = count_channels(fine, hops, 40) != true_count
distance = np.min(abs(fine[:, None] - np.array([bottom, low, high])), axis=1)
bound_coarse = curvature_max * (2 * np.pi / 40)**2 / 8
bound_fine = curvature_max * (2 * np.pi / 2000)**2 / 8
assert wrong.any() and distance[wrong].max() <= bound_coarse

# ---- worked example: right movers, current, temperature
mu, spacing_nm, bias = 1.25, 0.3, 0.1
k_right = right_movers(mu, hops)
v_right = slope(k_right, hops)
assert len(k_right) == 2 and np.all(v_right > 0) and k_right.min() < 0
speed = v_right * E_CHARGE * spacing_nm * 1e-9 / HBAR
kT300, kT4 = 300 * KB_EV, 4 * KB_EV
I_states = current_from_states(mu + bias / 2, mu - bias / 2, kT300, hops)
I_count = current_from_count(mu + bias / 2, mu - bias / 2, kT300, t1, t2)
assert abs(I_states / I_count - 1) < 1e-6

t2_weak = 0.3
low_weak, high_weak = window(t1, t2_weak)
mu_weak = (low_weak + high_weak) / 2
thermal = {}
for name, m, kT, second in (("main300", mu, kT300, t2),
                            ("weak300", mu_weak, kT300, t2_weak),
                            ("weak4", mu_weak, kT4, t2_weak)):
    dv = 0.01 * kT
    direct = current_from_states(m + dv / 2, m - dv / 2, kT, [t1, second])
    thermal[name] = thermal_ratio(m, kT, t1, second)
    assert abs(direct / dv / G_QUANTUM - thermal[name]) < 1e-4

# ---- one defect site inside the window
S = np.sum(1 / v_right)
defect = {}
for U in (0.1, 1.0, 10.0):
    defect[U] = 2 - (U * S)**2 / (1 + (U * S)**2)
    assert abs(transmission(mu, t1, t2, U) - defect[U]) < 1e-4

# ---- third-neighbour hopping
t3 = 0.05
hops3 = np.array([t1, t2, t3])
two3 = scan[count_channels(scan, hops3) == 2]
low3, high3 = band(np.pi, hops3), band(k_mesh(60000), hops3).max()
assert abs(two3[0] - low3) < 1.1 * scan_step
assert abs(two3[-1] - high3) < 1.1 * scan_step

print(f"first-neighbour hopping t1 = {t1:.2f} eV")
print(f"second-neighbour hopping t2 = {t2:.2f} eV")
print(f"site spacing = {spacing_nm:.2f} nm")
print(f"Fermi energy = {mu:.3f} eV")
print(f"band bottom = {bottom:.3f} eV")
print(f"window lower edge = {low:.3f} eV")
print(f"window upper edge = {high:.3f} eV")
print(f"window width = {high - low:.3f} eV")
print(f"cos k at turning point = {-t1 / (4 * t2):.3f}")
for i in range(2):
    print(f"right mover {i + 1}: k = {k_right[i]:+.4f} rad, cos k = {np.cos(k_right[i]):+.4f}")
    print(f"right mover {i + 1}: dE/dk = {v_right[i]:.4f} eV/rad")
    print(f"right mover {i + 1}: velocity = {speed[i] / 1e3:.1f} km/s")
print(f"channels at Fermi energy = {count_channels(mu, hops)}")
print(f"channels at 0.700 eV = {count_channels(0.7, hops)}")
print(f"Green-function transmission at Fermi energy = {transmission(mu, t1, t2):.5f}")
print(f"largest |transmission - count|, 45 cases = {worst_transmission:.1e}")
print(f"conductance quantum 2e^2/h = {G_QUANTUM * 1e6:.3f} uS")
print(f"two-channel conductance = {2 * G_QUANTUM * 1e6:.3f} uS")
print(f"two-channel resistance = {1 / (2 * G_QUANTUM) / 1e3:.3f} kOhm")
print("window width by scan and by formula (eV), scan step "
      f"{scan_step:.3f} eV:")
for a1, a2, measured, width in table:
    print(f"  t1 = {a1:+.2f}, t2 = {a2:+.2f}: {measured:.3f}, {width:.4f}")
print(f"most channels in 200 random three-neighbour chains = {largest_random}")
print(f"mesh 40: error bound = {bound_coarse * 1e3:.2f} meV")
print(f"mesh 40: farthest miscount = {distance[wrong].max() * 1e3:.2f} meV")
print(f"mesh 2000: error bound = {bound_fine * 1e3:.4f} meV")
print(f"thermal energy at 300 K = {kT300 * 1e3:.2f} meV")
print(f"conductance at 300 K = {thermal['main300']:.5f} x 2e^2/h")
print(f"current at {bias:.1f} V, 300 K, from k states = {I_states * 1e6:.4f} uA")
print(f"current at {bias:.1f} V, 300 K, from count = {I_count * 1e6:.4f} uA")
print(f"weak case t2 = {t2_weak:.2f} eV: window = {low_weak:.4f} to {high_weak:.4f} eV")
print(f"weak case: mid-window Fermi energy = {mu_weak:.4f} eV")
print(f"weak case: conductance at 4 K = {thermal['weak4']:.4f} x 2e^2/h")
print(f"weak case: conductance at 300 K = {thermal['weak300']:.4f} x 2e^2/h")
print(f"sum of inverse slopes S = {S:.4f} rad/eV")
for U, value in defect.items():
    print(f"transmission with defect U = {U:.1f} eV: {value:.4f}")
print(f"with t3 = {t3:.2f} eV: window = {low3:.3f} to {high3:.3f} eV")
print(f"with t3 = {t3:.2f} eV: width = {high3 - low3:.3f} eV")
print("finished without a failed check")
```

Running it gives:

```
first-neighbour hopping t1 = 1.00 eV
second-neighbour hopping t2 = 0.50 eV
site spacing = 0.30 nm
Fermi energy = 1.250 eV
band bottom = -3.000 eV
window lower edge = 1.000 eV
window upper edge = 1.500 eV
window width = 0.500 eV
cos k at turning point = -0.500
right mover 1: k = -2.5936 rad, cos k = -0.8536
right mover 1: dE/dk = 0.7368 eV/rad
right mover 1: velocity = 335.8 km/s
right mover 2: k = +1.7178 rad, cos k = -0.1464
right mover 2: dE/dk = 1.3990 eV/rad
right mover 2: velocity = 637.6 km/s
channels at Fermi energy = 2
channels at 0.700 eV = 1
Green-function transmission at Fermi energy = 2.00000
largest |transmission - count|, 45 cases = 1.5e-06
conductance quantum 2e^2/h = 77.481 uS
two-channel conductance = 154.962 uS
two-channel resistance = 6.453 kOhm
window width by scan and by formula (eV), scan step 0.003 eV:
  t1 = +1.00, t2 = +0.20: 0.000, 0.0000
  t1 = +1.00, t2 = +0.25: 0.000, 0.0000
  t1 = +1.00, t2 = +0.30: 0.033, 0.0333
  t1 = +1.00, t2 = +0.50: 0.498, 0.5000
  t1 = +1.00, t2 = +1.00: 2.250, 2.2500
  t1 = +1.00, t2 = -0.50: 0.501, 0.5000
  t1 = -1.00, t2 = +0.50: 0.498, 0.5000
most channels in 200 random three-neighbour chains = 3
mesh 40: error bound = 18.51 meV
mesh 40: farthest miscount = 4.03 meV
mesh 2000: error bound = 0.0074 meV
thermal energy at 300 K = 25.85 meV
conductance at 300 K = 1.99981 x 2e^2/h
current at 0.1 V, 300 K, from k states = 15.4936 uA
current at 0.1 V, 300 K, from count = 15.4936 uA
weak case t2 = 0.30 eV: window = 1.4000 to 1.4333 eV
weak case: mid-window Fermi energy = 1.4167 eV
weak case: conductance at 4 K = 2.0000 x 2e^2/h
weak case: conductance at 300 K = 0.9674 x 2e^2/h
sum of inverse slopes S = 2.0720 rad/eV
transmission with defect U = 0.1 eV: 1.9588
transmission with defect U = 1.0 eV: 1.1889
transmission with defect U = 10.0 eV: 1.0023
with t3 = 0.05 eV: window = 1.100 to 1.400 eV
with t3 = 0.05 eV: width = 0.300 eV
finished without a failed check
```
